**Camel's-back threshold at the zinc-blende X point**

The lower X conduction band has minima away from X if and only if Δ < Δc = P²/A₁, and its longitudinal mass at X is m_X = m₁/(1 − Δc/Δ). Here Δ is the X1-X3 splitting, P the linear k·p coupling, and A₁ = ħ²/2m₁ and A₃ = ħ²/2m₃ are the positive curvatures of the lower and upper levels without their mutual coupling. The program asserts the mass formula, the quartic dispersion at threshold and, for equal curvatures, the position, barrier and mass of the minima, all against numerical diagonalization of the two-level matrix. It asserts the condition itself on both sides of threshold for three ratios A₃/A₁. A plane-wave pseudopotential crystal supplies an independent test: its finite-difference curvature at X must agree with the formula at Δ/Δc = 1.2, 1.0 and 0.8, and its minimum must lie at X for 1.2 and away from X for 0.8. For the rough GaP-like example the output gives Δc = 0.43 eV, a barrier of 3.8 meV and longitudinal masses of −3.9 m_e at X and 2.7 m_e at the minima. It also shows that thermal energy at 300 K and collision broadening both exceed this barrier several times over.

## Numerical check

```python
"""Camel's back of the X valley in zinc-blende crystals.
Result under test: with H(k) = [[A1 k^2, -iPk], [iPk, D + A3 k^2]], A1, A3 > 0,
the lower band has minima away from X if and only if D < Dc = P^2/A1, and the
longitudinal mass at X is m1/(1 - Dc/D), which diverges at D = Dc.
k: wavevector from X along the axis (1/nm); D: X1-X3 splitting (eV);
P: linear k.p coupling (eV nm); A = hbar^2/(2m) (eV nm^2), 1 lower, 3 upper level.
A plane-wave pseudopotential crystal gives an independent full-band test.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

T = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/(2 m_e), eV nm^2
RY = sc.value('Rydberg constant times hc in eV')


def lower_band(k, A1, A3, P, D):
    h = np.array([[A1*k*k, -1j*P*k], [1j*P*k, D + A3*k*k]])
    return np.linalg.eigvalsh(h)[0]


def find_minimum(energy, kmax=3.0, points=301):
    """Position of the lowest energy on [0, kmax] and its depth below k = 0."""
    grid = np.linspace(0, kmax, points)
    values = np.array([energy(k) for k in grid])
    i = int(np.argmin(values))
    if i == 0:
        return 0.0, 0.0
    assert i < points - 1
    r = minimize_scalar(energy, bounds=(grid[i-1], grid[i+1]),
                        method='bounded', options={'xatol': 1e-9})
    return r.x, energy(0.0) - r.fun


def half_curvature(energy, k0=0.0, h=0.005):
    return (energy(k0+h) + energy(k0-h) - 2*energy(k0)) / (2*h*h)


# ---------- worked example: rough parameters in the regime of GaP ----------
a = 0.545
kX = 2*np.pi/a
D, P, m1, mt = 0.35, 0.135, 0.90, 0.25
A = T/m1
Dc = P*P/A
delta = D/Dc
km = P/(2*A)*np.sqrt(1 - delta**2)
barrier = Dc/4*(1 - delta)**2
mX = m1/(1 - Dc/D)
mmin = m1/(1 - delta**2)


def example(k):
    return lower_band(k, A, A, P, D)


km_num, barrier_num = find_minimum(example)
mX_num = T/half_curvature(example)
mmin_num = T/half_curvature(example, km_num)
assert abs(km_num/km - 1) < 1e-4
assert abs(barrier_num/barrier - 1) < 1e-6
assert abs(mX_num/mX - 1) < 2e-3
assert abs(mmin_num/mmin - 1) < 2e-3

print(f"hbar^2/2m_e = {T:.6f} eV nm^2")
print(f"a = {a} nm, 2pi/a = {kX:.4f} 1/nm")
print(f"D = {D} eV, P = {P} eV nm, m1 = m3 = {m1} m_e, mt = {mt} m_e")
print(f"A = {A:.5f} eV nm^2")
print(f"threshold Dc = {Dc:.4f} eV, D/Dc = {delta:.4f}")
print(f"k_m formula {km:.4f}, diagonalized {km_num:.4f} 1/nm")
print(f"k_m = {km/kX:.4f} x 2pi/a")
print(f"barrier formula {1e3*barrier:.3f}, diagonalized {1e3*barrier_num:.3f} meV")
print(f"mass at X formula {mX:.3f}, diagonalized {mX_num:.3f} m_e")
print(f"mass at minimum formula {mmin:.3f}, diagonalized {mmin_num:.3f} m_e")

# Divergence and its change of sign
for r in (1.5, 1.1, 1.01, 0.99, 0.9):
    m_num = T/half_curvature(lambda k: lower_band(k, A, A, P, r*Dc))
    assert abs(m_num/(m1/(1 - 1/r)) - 1) < 3e-3   # quartic error of difference
    print(f"D/Dc = {r:.2f}: diagonalized mass at X = {m_num:.2f} m_e")

# Condition for unequal curvatures, and quartic coefficient at threshold
for ratio in (0.5, 1.0, 2.0):
    for r in (0.95, 1.05):
        k_found, _ = find_minimum(
            lambda k: lower_band(k, A, ratio*A, P, r*Dc))
        assert (k_found > 0) == (r < 1)
for ratio in (-0.5, 0.5, 1.0, 2.0):
    quartic = lower_band(0.05, A, ratio*A, P, Dc)/0.05**4
    assert abs(quartic/(A*ratio*A/Dc) - 1) < 0.01   # next order in k
    if ratio == 1.0:
        print(f"quartic coefficient at threshold = {quartic:.5f} eV nm^4")

# ---------- full-band test: local pseudopotential in plane waves ----------
n = range(-6, 7)
K = np.array([(x, y, z+1) for x in n for y in n for z in n
              if x % 2 == y % 2 == z % 2 and x*x + y*y + (z+1)**2 <= 21])
dG = K[:, None, :] - K[None, :, :]
G2 = (dG**2).sum(axis=2)
phase = np.pi/4*dG.sum(axis=2)
SYM = {3: -0.22, 8: 0.03, 11: 0.07}       # rough GaP-like form factors, Ry
V3A, V11A = 0.12, 0.02


def crystal(v4, qz=0.0, qx=0.0):
    """Hamiltonian at X + (qx, 0, qz); v4 = antisymmetric factor at G^2 = 4."""
    V = np.zeros(G2.shape, complex)
    for g2, v in SYM.items():
        V += np.where(G2 == g2, v*np.cos(phase), 0)
    for g2, v in {3: V3A, 4: v4, 11: V11A}.items():
        V += 1j*np.where(G2 == g2, v*np.sin(phase), 0)
    q = kX*K + np.array([qx, 0.0, qz])
    return RY*V + np.diag(T*(q**2).sum(axis=1))


def kp_parameters(v4):
    E, U = np.linalg.eigh(crystal(v4))
    pi = 2*T*kX*(U.conj().T @ (K[:, 2, None]*U))
    remote = [j for j in range(len(E)) if j not in (4, 5)]
    low = T + sum(abs(pi[j, 4])**2/(E[4] - E[j]) for j in remote)
    up = T + sum(abs(pi[j, 5])**2/(E[5] - E[j]) for j in remote)
    return low, up, abs(pi[4, 5]), E[5] - E[4], abs(pi[4, 4])


v_grid = np.arange(0.020, 0.1201, 0.002)
table = [kp_parameters(v) for v in v_grid]


def tune(r):
    """Form factor that makes the splitting r times P^2/A1."""
    f = [t[0]*t[3] - r*t[2]**2 for t in table]
    for i in range(len(f) - 1):
        if f[i] > 0 >= f[i+1]:
            def g(v):
                t = kp_parameters(v)
                return t[0]*t[3] - r*t[2]**2
            return brentq(g, v_grid[i], v_grid[i+1], xtol=1e-12)
    raise AssertionError("no threshold in the scanned range")


print(f"full-band crystal: {len(K)} plane waves")
transverse = []
for r in (1.2, 1.0, 0.8):
    v4 = tune(r)
    A1, A3, Pf, Df, diagonal = kp_parameters(v4)

    def band(q):
        return np.linalg.eigvalsh(crystal(v4, q))[4]

    assert A1 > 0 and A3 > 0 and diagonal < 1e-7
    assert abs(band(0.3) - band(-0.3)) < 1e-9
    curvature = half_curvature(band, h=0.02)
    assert abs(curvature - (A1 - Pf**2/Df)) < 1e-3*A1
    mt_full = T/half_curvature(
        lambda q: np.linalg.eigvalsh(crystal(v4, 0.0, q))[4], h=0.02)
    transverse.append(mt_full)
    print(f"D/Dc = {r}: form factor {v4:.5f} Ry, D = {Df:.4f} eV")
    print(f"  P = {Pf:.4f} eV nm, m1 = {T/A1:.3f}, m3 = {T/A3:.3f} m_e")
    print(f"  1/m_X: full band {curvature/T:.4f},"
          f" formula {(A1 - Pf**2/Df)/T:.4f} 1/m_e")
    print(f"  transverse mass at X = {mt_full:.4f} m_e")
    if r != 1.0:
        k_full, depth_full = find_minimum(band, points=61)
        assert (k_full > 0) == (r < 1)
        print(f"  full-band minimum at {k_full:.4f} 1/nm from X")
curvature_ratio = A3/A1
k_two, depth_two = find_minimum(lambda k: lower_band(k, A1, A3, Pf, Df))
# remote bands act beyond second order, hence the wide tolerance
assert abs(k_two/k_full - 1) < 0.25 and abs(depth_two/depth_full - 1) < 0.25
assert max(transverse)/min(transverse) < 1.1
print(f"  two-band minimum at {k_two:.4f} 1/nm from X")
print(f"  barrier: full {1e3*depth_full:.3f}, two-band {1e3*depth_two:.3f} meV")

# ---------- effects neglected in the worked example ----------
k_u, b_u = find_minimum(lambda k: lower_band(k, A, curvature_ratio*A, P, D))
print(f"example with A3/A1 = {curvature_ratio:.3f}:"
      f" k_m {k_u:.3f} 1/nm, barrier {1e3*b_u:.2f} meV")
for change in (0.9, 1.1):
    _, b_c = find_minimum(lambda k: lower_band(k, A, A, P, change*D))
    print(f"example with D x {change}: barrier {1e3*b_c:.2f} meV")
temperature = 300.0
kT = sc.k*temperature/sc.e
k = np.linspace(-7, 7, 5601)
E = np.array([example(x) for x in k])
weight = np.exp(-(E - E.min())/kT)
Z = weight.sum()*(k[1] - k[0])
Z_parabolas = 2*np.sqrt(2*np.pi*kT*mmin/(2*T))
mean_curvature = (weight*np.gradient(E, k)**2).sum()/weight.sum()/kT
m_long = 2*T/mean_curvature
m_cond = 3/(1/m_long + 2/mt)
Nc = 3*2*mt*kT/(2*np.pi*2*T)*Z/(2*np.pi)*1e21
mobility, density = 150.0, 1e18
broadening = sc.hbar/(m_cond*sc.m_e*mobility*1e-4)
print(f"kT at {temperature:.0f} K = {1e3*kT:.2f} meV, kT/barrier = {kT/barrier:.2f}")
print(f"states along axis: true/two-parabola = {Z/Z_parabolas:.3f}")
print(f"thermal longitudinal mass = {m_long:.3f} m_e")
print(f"conductivity mass = {m_cond:.3f} m_e")
print(f"broadening hbar/tau at {mobility:.0f} cm2/Vs = {1e3*broadening:.1f} meV")
print(f"Nc = {Nc:.3e} cm^-3, n/Nc at {density:.0e} cm^-3 = {density/Nc:.4f}")
print("verified")
```

Printed output:

```
hbar^2/2m_e = 0.038100 eV nm^2
a = 0.545 nm, 2pi/a = 11.5288 1/nm
D = 0.35 eV, P = 0.135 eV nm, m1 = m3 = 0.9 m_e, mt = 0.25 m_e
A = 0.04233 eV nm^2
threshold Dc = 0.4305 eV, D/Dc = 0.8130
k_m formula 0.9285, diagonalized 0.9285 1/nm
k_m = 0.0805 x 2pi/a
barrier formula 3.764, diagonalized 3.764 meV
mass at X formula -3.912, diagonalized -3.912 m_e
mass at minimum formula 2.654, diagonalized 2.654 m_e
D/Dc = 1.50: diagonalized mass at X = 2.70 m_e
D/Dc = 1.10: diagonalized mass at X = 9.90 m_e
D/Dc = 1.01: diagonalized mass at X = 90.88 m_e
D/Dc = 0.99: diagonalized mass at X = -89.12 m_e
D/Dc = 0.90: diagonalized mass at X = -8.10 m_e
quartic coefficient at threshold = 0.00416 eV nm^4
full-band crystal: 108 plane waves
D/Dc = 1.2: form factor 0.04402 Ry, D = 0.4803 eV
  P = 0.1238 eV nm, m1 = 0.996, m3 = 0.658 m_e
  1/m_X: full band 0.1675, formula 0.1674 1/m_e
  transverse mass at X = 0.1986 m_e
  full-band minimum at 0.0000 1/nm from X
D/Dc = 1.0: form factor 0.04663 Ry, D = 0.3984 eV
  P = 0.1232 eV nm, m1 = 1.000, m3 = 0.654 m_e
  1/m_X: full band 0.0001, formula -0.0000 1/m_e
  transverse mass at X = 0.2011 m_e
D/Dc = 0.8: form factor 0.04923 Ry, D = 0.3173 eV
  P = 0.1227 eV nm, m1 = 1.004, m3 = 0.651 m_e
  1/m_X: full band -0.2489, formula -0.2490 1/m_e
  transverse mass at X = 0.2036 m_e
  full-band minimum at 0.8011 1/nm from X
  two-band minimum at 0.7873 1/nm from X
  barrier: full 2.750, two-band 2.666 meV
example with A3/A1 = 1.542: k_m 0.753 1/nm, barrier 2.52 meV
example with D x 0.9: barrier 7.75 meV
example with D x 1.1: barrier 1.20 meV
kT at 300 K = 25.85 meV, kT/barrier = 6.87
states along axis: true/two-parabola = 0.757
thermal longitudinal mass = 2.752 m_e
conductivity mass = 0.359 m_e
broadening hbar/tau at 150 cm2/Vs = 21.5 meV
Nc = 4.644e+19 cm^-3, n/Nc at 1e+18 cm^-3 = 0.0215
verified
```
